# How Many Vibrational Levels to Keep for a Damped Bond

A vibrational relaxation calculation takes a bond frequency and a damping rate from an electronic-structure calculation and then asks how many levels $N$ to keep. The choice fixes the cost, because the generator acting on an $N\times N$ density matrix is an $N^2\times N^2$ matrix. It also fixes an error in the mean number of quanta, which enters models of hydrogen release at Si/SiO2 interfaces. For a harmonic mode with equilibrium damping that error has a closed form, so $N$ can be chosen before the calculation is run.

## The setting and its short answer

Let the mode have angular frequency $\omega$ and energy damping rate $\gamma>0$, at temperature $T>0$. Define

$$x=\frac{\hbar\omega}{kT},\qquad r=e^{-x},\qquad n_B=\frac{1}{e^x-1}.$$

With levels $n=0,\dots,N-1$ and $N\ge2$, the steady mean occupation is

$$\langle n\rangle_N=n_B-\frac{N}{e^{Nx}-1}. \tag{1}$$

For a small relative error $\varepsilon\ll1$, take the smallest $N>1/x$ satisfying

$$N\ \ge\ \frac1x\ln\frac{N}{\varepsilon n_B}. \tag{2}$$

The trace is a separate matter. It is preserved at every $N$ if the loss terms are built from the truncated matrices, and lost at every $N$ if they are not.

## Where the two rates come from

Let the mode exchange quanta with bath oscillators $b_k$ through $\hbar\sum_k g_k(a^\dagger b_k+ab_k^\dagger)$, with real $g_k$. Terms that create or destroy two quanta together are dropped, which requires $\gamma\ll\omega$. In the interaction picture the coupling is $V(t)=\hbar(a^\dagger B+aB^\dagger)$, with $B(t)=\sum_k g_kb_ke^{-i(\omega_k-\omega)t}$. To second order, for a bath that stays in equilibrium and whose memory is short compared with $1/\gamma$,

$$\dot\rho=-\frac1{\hbar^2}\int_0^\infty ds\,\mathrm{Tr}_{\rm bath}[V(t),[V(t-s),\rho\otimes\rho_{\rm bath}]].$$

The two non-zero bath correlations are

$$\langle B(t)B^\dagger(t-s)\rangle=\sum_kg_k^2(n_k+1)e^{-i(\omega_k-\omega)s},$$
$$\langle B^\dagger(t)B(t-s)\rangle=\sum_kg_k^2n_ke^{i(\omega_k-\omega)s}.$$

The real part of $\int_0^\infty e^{\mp i\Delta s}ds$ is $\pi\delta(\Delta)$. With $D_b$ bath modes per unit angular frequency and $\gamma=2\pi g^2D_b$ at $\omega$, the real parts of the integrated correlations are $\gamma(n_B+1)/2$ and $\gamma n_B/2$. In the double commutator the first multiplies $a^\dagger a\rho+\rho a^\dagger a-2a\rho a^\dagger$, and the second multiplies the same expression with $a$ and $a^\dagger$ exchanged. The imaginary parts give commutators with $a^\dagger a$, a frequency shift that is absorbed in $\omega$. Back in the Schrödinger picture,

$$\dot\rho=-i\omega[a^\dagger a,\rho]+\Gamma_\downarrow\mathcal D[a]\rho+\Gamma_\uparrow\mathcal D[a^\dagger]\rho, \tag{3}$$
$$\Gamma_\downarrow=\gamma(n_B+1),\quad\Gamma_\uparrow=\gamma n_B,\quad \mathcal D[K]\rho=K\rho K^\dagger-\tfrac12\{K^\dagger K,\rho\}.$$

Since $n_B+1=e^x/(e^x-1)$, the ratio is $\Gamma_\uparrow/\Gamma_\downarrow=r$, and the difference is $\Gamma_\downarrow-\Gamma_\uparrow=\gamma$.

The same form holds if one bond quantum decays into two phonons of occupations $n_1,n_2$. The factors are then $(n_1+1)(n_2+1)$ downward and $n_1n_2$ upward. Because $n_i/(n_i+1)=e^{-\hbar\omega_i/kT}$ and the two phonon energies add to $\hbar\omega$, the ratio is again $r$. Calling the difference of the rates $\gamma$ returns the rates in (3), but this $\gamma$ grows with temperature as $1+n_1+n_2$. The value supplied must therefore belong to the temperature of use.

## Building the matrix without losing trace

The truncated lowering matrix has elements $a_{n-1,n}=\sqrt n$ for $n=1,\dots,N-1$. Stack $\rho$ row by row into a vector. From $(A\rho B)_{mn}=\sum_{pq}A_{mp}(B^T)_{nq}\rho_{pq}$ it follows that $A\rho B$ becomes $(A\otimes B^T)\,\mathrm{vec}\,\rho$. All jump matrices $K$ here are real, so with $\hat n=a^\dagger a$

$$L=-i\omega(\hat n\otimes1-1\otimes\hat n)+\sum_K\Gamma_K\left[K\otimes K-\tfrac12\left(K^TK\otimes1+1\otimes K^TK\right)\right].$$

The commutator has no trace. For each jump term, the cyclic property gives $\mathrm{Tr}\,K\rho K^T=\mathrm{Tr}\,K^TK\rho$, which cancels the loss. Nothing here depends on $N$, but the same finite matrix $K$ must stand in both places.

For $K=a^\dagger$ the loss matrix is $aa^\dagger=\mathrm{diag}(1,2,\dots,N-1,0)$. The last entry is zero because the top level has nowhere to go. If the infinite-basis identity $aa^\dagger=\hat n+1$ is inserted instead, that entry becomes $N$, and

$$\frac{d}{dt}\mathrm{Tr}\,\rho=-\gamma n_BN\,p_{N-1},$$

where $p_n=\rho_{nn}$. This false generator has no steady density matrix. A constant trace requires $p_{N-1}=0$; the top level then stays empty only if $p_{N-2}=0$, and so on down the ladder until nothing is left.

**Guidance.** Form the loss by multiplying the truncated matrices. Do not cure a drifting trace by renormalizing $\rho$, since that hides a wrong generator.

## Why the steady state is a cut-off Boltzmann distribution

The diagonal of (3) closes on itself. Define the net flow from level $n$ to $n+1$,

$$J_n=(n+1)(\Gamma_\uparrow p_n-\Gamma_\downarrow p_{n+1}),\qquad \dot p_n=J_{n-1}-J_n,$$

with $J_{-1}=J_{N-1}=0$ at the two ends. In a steady state all flows are equal, and the ends make them zero. Hence $p_{n+1}=rp_n$, and the geometric sum gives

$$p_n=\frac{(1-r)r^n}{1-r^N}. \tag{4}$$

The off-diagonal elements vanish. Let $c_n=\rho_{n,n+k}$ with $k\ge1$. The frequency term changes only its phase. In the sum $\sum_n|c_n|$, collect everything that multiplies $|c_n|$: its own loss and the largest gain it can give to its neighbours. The downward jumps contribute

$$-\Gamma_\downarrow\left[\frac{2n+k}2-\sqrt{n(n+k)}\right]=-\frac{\Gamma_\downarrow}{2}\left(\sqrt{n+k}-\sqrt n\right)^2<0.$$

The upward jumps contribute the same expression with $n\to n+1$ and $\Gamma_\downarrow\to\Gamma_\uparrow$. At the edge $n+k=N-1$ there is no upward transfer, and what remains is the loss $-\Gamma_\uparrow(n+1)/2$. Every coefficient is negative, so the sum decays to zero, and (4) is the unique steady state.

**Guidance.** Solve $L\,\mathrm{vec}\,\rho=0$ as a linear system in which the equation for $\dot p_0$ is replaced by $\mathrm{Tr}\,\rho=1$. The replaced equation is redundant, because the equations for all $\dot p_n$ add up to zero.

## The error made by the cut

Multiply $\dot p_n$ by $n$ and sum. Each $J_n$ appears with weight $(n+1)-n=1$, so

$$\frac{d\langle n\rangle}{dt}=\sum_{n=0}^{N-2}J_n=\Gamma_\uparrow\left(\langle n\rangle+1-Np_{N-1}\right)-\Gamma_\downarrow\langle n\rangle.$$

The term $-Np_{N-1}$ appears because the upward sum stops at $N-2$. Using $\Gamma_\downarrow-\Gamma_\uparrow=\gamma$,

$$\frac{d\langle n\rangle}{dt}=-\gamma(\langle n\rangle-n_B)-\gamma n_BN\,p_{N-1}. \tag{5}$$

The last term is the upward traffic that the cut forbids. In the steady state $\langle n\rangle_N=n_B-n_BNp_{N-1}$. Inserting (4) and $n_B=r/(1-r)$ gives

$$n_BNp_{N-1}=\frac{r}{1-r}\,N\,\frac{(1-r)r^{N-1}}{1-r^N}=\frac{Nr^N}{1-r^N}=\frac{N}{e^{Nx}-1},$$

which is (1). Two limits show its reach.

- **Cold or large basis, $Nx\gg1$.** The error is about $Ne^{-Nx}$. Setting it below $\varepsilon n_B$ gives (2). Dropping the $-1$ in the denominator of (1) understates the error by the factor $1/(1-e^{-Nx})$. For a very hot mode and a loose tolerance (2) can therefore fall slightly short, for example 180 levels instead of 182 at $x=0.02$, $\varepsilon=0.1$; confirm the chosen $N$ with (1). The condition $N>1/x$ excludes a false solution at small $N$, which a very hot mode would otherwise allow. Going from $N$ to $N+1$ levels multiplies the error by about $r(N+1)/N$, which approaches $r$ for large $N$.
- **Hot and small basis, $Nx\ll1$.** With $1/(e^y-1)=1/y-1/2+y/12-\dots$ for $y=x$ and $y=Nx$, the terms $1/x$ cancel and $\langle n\rangle_N\approx(N-1)/2-(N^2-1)x/12$. All levels are almost equally filled, and the result reports the basis size, not the temperature.

A hot mode with $n_B=2$ has $r=2/3$. Five levels give a mean of 1.242, which is 38% below the Bose value. For a 1% error one needs $N/(1.5^N-1)\le0.02$. The left side is 0.024 at $N=16$ and 0.017 at $N=17$, so 17 levels are required.

## Worked case: a Si–H bend at 400 K

Take a quantum of 0.08 eV, an energy lifetime $1/\gamma=10$ ps and a device temperature of 400 K. Then $kT=0.03447$ eV, $x=0.08/0.03447=2.321$, $r=0.0982$ and $n_B=0.1089$. The downward rate from level 1 is $0.1\times1.1089=0.1109$ per ps, and the upward rate from level 0 is 0.0109 per ps.

| $N$ | steady mean | Bose value minus mean |
|---|---|---|
| 2 | 0.08941 | $1.95\times10^{-2}$ |
| 3 | 0.10603 | $2.84\times10^{-3}$ |
| 4 | 0.10850 | $3.72\times10^{-4}$ |
| 6 | 0.10887 | $5.38\times10^{-6}$ |
| 8 | 0.10887 | $6.91\times10^{-8}$ |

These means come from the linear system and were tested against (1). Two levels are 18% low, and four are 0.34% low. For $\varepsilon=10^{-6}$, rule (2) at $N=8$ asks for $\ln(8/1.089\times10^{-7})/2.321=7.8$, so eight levels suffice. At $N=7$ it asks for 7.7, so seven do not. The direct search over linear solutions also gives eight.

With the false loss term and $N=4$, the top level leaks at $4\times0.01089=0.0436$ per ps, and the trace decays with a lifetime of 31 ns. The thermal share $p_3\approx(1-r)r^3=8.5\times10^{-4}$ would suggest 27 ns. The leak itself drains level 3. Its balance $3\Gamma_\uparrow p_2=(3\Gamma_\downarrow+4\Gamma_\uparrow)p_3$ puts it below its thermal share by the factor $3\Gamma_\downarrow/(3\Gamma_\downarrow+4\Gamma_\uparrow)=0.88$, which raises the estimate to 30 ns; a slight depletion of level 2 accounts for the rest. Over a 50 ps run that starts near equilibrium the loss is below 0.2%, small enough to escape notice. A start with the top level well filled loses much more.

The rates in (3) were tested against the exact motion of the mode coupled to 1001 bath oscillators, spread over $100\gamma$ on each side of $\omega$. Starting from 2.5 quanta, the mean differed from the exponential law below by at most 0.007 quanta at 5, 10, 20 and 50 ps. The deviation comes from the finite bath width: it reaches about 0.02 quanta before 5 ps and halves when the width is doubled. This tests the second-order treatment, but not the dropped two-quantum terms, which are absent from both sides.

## Transients from excited states can need more levels

When $p_{N-1}$ is negligible, (5) integrates to

$$\langle n\rangle(t)=n_B+[\langle n\rangle(0)-n_B]e^{-\gamma t}.$$

The amplitude decays at half this rate. For an observable $A$, the dissipator contributes $\tfrac12(K^\dagger[A,K]+[K^\dagger,A]K)$ to the equation of motion. For $A=a$ in the full basis this is $-a/2$ when $K=a$ and $+a/2$ when $K=a^\dagger$. Together they give $-\tfrac12(\Gamma_\downarrow-\Gamma_\uparrow)a=-\tfrac{\gamma}{2}a$, so $|\langle a\rangle|$ falls as $e^{-\gamma t/2}$.

Start from an equal superposition of levels 2 and 3, with $N=12$. The mean is 2.5 and $|\langle a\rangle|=\sqrt3/2=0.866$. After 10 ps the propagated values are 0.989 and 0.525, as the formulas give: $0.109+2.391e^{-1}=0.989$ and $0.866e^{-1/2}=0.525$. After 50 ps the mean is 0.125, still 15% above the Bose value. Reaching 1% takes $\gamma t=\ln(2.391/0.00109)=7.7$, or 77 ps.

The error of a truncated transient follows from (5). It is the response to the last term, and since $\gamma\int_0^te^{-\gamma(t-s)}ds<1$, its size is below $n_BN\max_tp_{N-1}(t)$.

**Guidance.** For a steady value, use the linear solve and not a long propagation. For a transient, record the largest population of the top level and evaluate this bound. Rule (2) knows nothing about the initial state.

## Adding other processes

Pure dephasing, $\mathcal D[\hat n]$, multiplies $\rho_{mn}$ by $-(m-n)^2/2$. This vanishes on the diagonal, so the mean occupation does not change and no extra levels are needed for it.

Inelastic carriers do change it. If their energies are spread widely compared with $\hbar\omega$ and final states are free, they add nearly the same rate $\Gamma$ to $\Gamma_\uparrow$ and $\Gamma_\downarrow$. The difference stays $\gamma$, so every formula above holds with

$$n_B\to n'=n_B+\Gamma/\gamma,\qquad x\to x'=\ln(1+1/n').$$

Use $n'$ and $x'$ in (2). Carriers in equilibrium with the lattice do not qualify: their two rates have the ratio $r$, so they add damping but do not heat the mode. For hot carriers, with energies spread over much more than 0.08 eV, take 1 MA/cm2 through 0.1 nm2 per bond and let one carrier in ten scatter inelastically. Then $\Gamma=6.2\times10^8$ per second, and $\Gamma/\gamma=0.0062$. The mean rises from 0.1089 to 0.1151, by 5.7%. In this model the rise is proportional to current, so about 17 MA/cm2 would double the occupation at fixed temperature and damping. Both figures are the limit of very hot carriers. If the carriers have a temperature $kT_e$, their up and down rates have the ratio $e^{-\hbar\omega/kT_e}$; at the same average $\Gamma$ the rise is 4.8% and the doubling current about 21 MA/cm2 for $kT_e=0.3$ eV. The effect also scales with the assumed inelastic fraction: a fraction of $10^{-3}$ would give a rise of only 0.06%.

## How much accuracy the model deserves

The parameters are rough typical values for a Si–H bend at a Si/SiO2 interface; the lifetime and the inelastic fraction are the least certain. In a symmetric site the bend is doubly degenerate, and the numbers here refer to one of the two modes. The model also assumes equilibrium at a known temperature, which a working device may not provide. Self-heating by 10 K raises $n_B$ to 0.1160, or 6.5%, comparable with the carrier effect above. At 300 K, $n_B$ is 0.0474, less than half the 400 K value.

Other omissions change the steady thermal mean less for these numbers, though the last one matters for relaxation times:

- **Anharmonicity.** If each level spacing is 1 meV smaller than the one below, with the first kept at 0.08 eV, the thermal mean rises by 0.7%. Such a drop corresponds to a Morse well 3.3 eV deep; wells of 2.5 and 1.5 eV give drops of 1.3 and 2.3 meV and rises of 1.0% and 1.7%.
- **Finite damping.** Here $\gamma/\omega=8\times10^{-4}$. For frequency-independent friction the equilibrium $\langle q^2\rangle$ of the bond coordinate $q$ (written `<x^2>` in the output) is $(kT/m)\sum_j(\omega^2+\nu_j^2+\gamma|\nu_j|)^{-1}$ over all integers $j$, with $\nu_j=2\pi jkT/\hbar$ and $m$ the mode mass. Damping lowers it by a fraction $6\times10^{-5}$. The mean number of quanta also contains the momentum part $\langle p^2\rangle$, which damping raises by an amount that grows logarithmically with the highest bath frequency. If the friction is cut off smoothly (Drude form) at $10\omega$, the mean rises by about 0.2%.
- **Bond breaking.** A thermal rate $(\omega/2\pi)e^{-E_b/kT}$ with $E_b=2.5$ eV is $6\times10^{-19}$ per second. The barrier is uncertain and may be lower along the bend; 1.5 eV would give $2\times10^{-6}$ per second. For a parabolic barrier as sharp as the well, the leading tunnelling term is $1+x^2/24=1.2$. The zero-point energy of the well adds a correction of the same order, and the two together give $\sinh(x/2)/\sin(x/2)=1.6$. None of this matters over picoseconds.
- **Temperature dependence of $\gamma$.** For decay into two equal phonons, $\gamma$ at 400 K is 1.9 times its low-temperature value. A 10 ps lifetime at 400 K would then be 19 ps in the cold. The steady thermal mean is unaffected, but relaxation times and $\Gamma/\gamma$ are not.

Set against these, the truncation error at $N=4$ is already half the anharmonic shift for a 1 meV drop, and at $N=6$ it is 0.005%. Six levels are therefore a sensible setting for the steady mean of this mode; more digits from a larger basis would describe the harmonic model, not the bond. Rates that depend on a high level, such as release from near the top of the well, are a different task: that level must be in the basis, with its anharmonic energy, whatever (2) says about the mean. The full numerical output follows.

## Numbers as computed

```
bond quantum: 0.080 eV
temperature: 400 K
thermal energy kT: 0.03447 eV
energy lifetime: 10.0 ps
angular frequency: 121.54 1/ps
x = quantum/kT: 2.3209
population ratio r: 0.09818
Bose occupation: 0.108875
downward rate from level 1: 0.11089 1/ps
upward rate from level 0: 0.01089 1/ps
largest deviation from exact bath: 0.0069 quanta
largest trace-row entry, N=2..12: 1.1e-16 1/ps
false generator N=4, top-level leak: 0.04355 1/ps
false generator N=4, trace lifetime: 31.01 ns
N=2: steady mean 0.089406465, Bose minus mean 1.95e-02
N=3: steady mean 0.106032391, Bose minus mean 2.84e-03
N=4: steady mean 0.108502890, Bose minus mean 3.72e-04
N=6: steady mean 0.108869287, Bose minus mean 5.38e-06
N=8: steady mean 0.108874594, Bose minus mean 6.91e-08
N=10: steady mean 0.108874662, Bose minus mean 8.33e-10
hot case, Bose value 2.0, N=5: steady mean 1.24171
smallest N for relative error 1e-6: 8
N=12, slowest decay rate: 0.05000 1/ps
t=0 ps: mean 2.50000, |<a>| 0.86603
t=5 ps: mean 1.55917, |<a>| 0.67446
t=10 ps: mean 0.98852, |<a>| 0.52527
t=20 ps: mean 0.43248, |<a>| 0.31859
t=50 ps: mean 0.12499, |<a>| 0.07109
carrier excitation rate: 6.242e+08 1/s
mean with carrier heating: 0.115116
relative rise by carriers: 5.73 %
mean with 1 meV spacing drop: 0.109661
relative rise by anharmonicity: 0.72 %
damping over frequency: 8.23e-04
relative change of <x^2> by damping: -5.67e-05
thermal breaking rate, 2.5 eV barrier: 6.1e-19 1/s
tunnelling factor on that rate: 1.224
tunnelling crossover: 148 K
Bose occupation at 300 K: 0.047445
Bose occupation at 410 K: 0.115951
two-phonon damping, 400 K over 0 K: 1.913
```
